# How far wrinkles reach in a thin annular sheet under tension, part 2

A thin plastic film floats on water and has a round hole of radius $R_i$ in the middle. The water surface pulls the rim of the hole inward with $T_i$ and the outer edge, at $R_o$, outward with $T_o$. Both are positive forces per unit length. If $T_i$ is large enough, radial wrinkles run from the hole out to $r=L$, and the question is what sets $L$.

The film is isotropic and linearly elastic, with Young modulus $E$, thickness $t$, stretching modulus $Y=Et$ and Poisson ratio $\nu$. Strains are small. The resultants $N_{rr}$ (radial) and $N_{\theta\theta}$ (hoop) are forces per unit length of a cut, positive in tension, and averaged over one wavelength where there are wrinkles. The sheet is called wide when $R_o$ is much larger than $L$.

If a wide sheet stayed flat everywhere, its hoop resultant would be

$$N_{\theta\theta}=T_o-(T_i-T_o)\frac{R_i^2}{r^2}. \tag{5}$$

This is compressive at the hole when $T_i>2T_o$, the threshold for wrinkling. A film without bending stiffness bears no compression, so it wrinkles there and $N_{\theta\theta}=0$ for $R_i<r<L$.

The edge was located as follows. Let $u$ be the outward radial displacement, $\Delta$ the fraction of hoop length stored in wrinkles, and $s$ the hoop resultant just outside $r=L$. The hoop strain of the material is $u/r+\Delta$ and obeys Hooke's law. Since $u$ and $N_{rr}$ are continuous at the edge,

$$\Delta(L^-)=-\frac{s}{Y}. \tag{10}$$

Stored length cannot be negative, so $s\le0$; the flat region cannot bear compression, so $s\ge0$. Hence $s=0$, and for a wide sheet

$$\boxed{L=\frac{R_iT_i}{2T_o}} \tag{11}$$

With the slope of the wrinkles along the radius neglected, the stored fraction is

$$\Delta(r)=-\frac{\nu T_iR_i}{Yr}+\frac{T_iR_i}{Yr}\Big[\nu+\ln\frac{L}{r}\Big]=\frac{T_iR_i}{Yr}\ln\frac{L}{r}. \tag{13}$$

## Finite width, residual compression and a floating film

The symbols carried over are these. A sheet with $R_i<r<R_o$, stretching modulus $Y$ and Poisson ratio $\nu$ is pulled inward at the hole by $T_i$ and outward at its rim by $T_o$, both per unit length. The resultants obey $(rN_{rr})'=N_{\theta\theta}$. In the wrinkled zone $R_i<r<L$ the hoop resultant vanishes and $N_{rr}=T_iR_i/r$. In the flat zone $N_{rr}=A+C/r^2$ and $N_{\theta\theta}=A-C/r^2$. At the edge both resultants are continuous, and for a wide sheet $L=R_iT_i/(2T_o)$. The fraction of hoop length stored in wrinkles is $\Delta=(T_iR_i/Yr)\ln(L/r)$.

It is instructive to compare $L$ with the radius $r_0$ at which the hoop resultant of a completely flat sheet changes sign. Setting $T_o-(T_i-T_o)R_i^2/r_0^2=0$ gives

$$r_0=R_i\sqrt{\frac{T_i}{T_o}-1}.$$

With $x=T_i/T_o$, the squares of $L/R_i$ and $r_0/R_i$ differ by

$$\frac{x^2}{4}-(x-1)=\frac{(x-2)^2}{4}\ge0 .$$

The two radii agree at the threshold $x=2$, and above it the wrinkles reach beyond the ring that would be compressed in a flat sheet. For large $x$ the difference is one of scaling, since $L$ grows as $x$ and $r_0$ as $\sqrt{x}$. The cause lies in the force balance. In the flat sheet the compressed ring helps to hold the hole open, and $rN_{rr}$ decreases outward across it. Once the ring has wrinkled this support is gone. The full force $T_iR_i$ per unit angle is passed outward, and a larger region is drawn in.

The derivation assumed that the wrinkles form one ring that begins at the hole. A numerical solution that does not assume this was made with 4000 finite elements in the radial displacement. Each element follows Hooke's law unless that would put it in hoop compression, in which case its hoop resultant is set to zero. Neither the edge nor a matching condition is supplied. For $R_o=400R_i$ and $T_i/T_o=2.5$, 3, 5 and 8, each with $\nu=0$ and $\nu=0.45$, the wrinkled elements form a single inner ring, and its edge agrees with equation (11) to within 0.2 per cent. At the ratio 8, for instance, the computed edge is at $4.0004R_i$ and the formula gives $4R_i$, whereas $r_0=2.6458R_i$. With $\nu=0.3$ there are no wrinkled elements at the ratio 1.98, and there are some at 2.02.

The assumption of a wide sheet can be removed at little cost. The argument that the hoop resultant vanishes at the edge involved conditions at $r=L$ alone, so it holds for any $R_o$. It gives $C=AL^2$, and the pull at the outer rim then determines $A$:

$$A\Big(1+\frac{L^2}{R_o^2}\Big)=T_o .$$

At the edge $N_{rr}=2A$, which must equal $T_iR_i/L$. Eliminating $A$ gives

$$2T_oL=T_iR_i\Big(1+\frac{L^2}{R_o^2}\Big). \tag{14}$$

Let $q=T_iR_i/(T_oR_o)$, the ratio of the total inward force to the total outward force. Multiplying equation (14) by $R_o^2/(T_iR_i)$ and collecting terms gives

$$L^2-\frac{2R_o}{q}L+R_o^2=0,\qquad L=\frac{R_o}{q}\Big(1-\sqrt{1-q^2}\Big). \tag{15}$$

The product of the two roots is $R_o^2$, so for $q<1$ one lies inside the sheet and the other outside it; the smaller one is meant. For small $q$ the square root is $1-q^2/2-q^4/8$ to this order, and

$$L\simeq\frac{qR_o}{2}\Big(1+\frac{q^2}{4}\Big)=\frac{R_iT_i}{2T_o}\Big(1+\frac{q^2}{4}\Big).$$

Since $q/2$ is the wide-sheet value of $L/R_o$, the leading relative correction is the square of that ratio. A finite sheet wrinkles further out because its flat part has $A<T_o$. The threshold moves as well. Requiring $L>R_i$ in equation (14) gives $T_i(1+R_i^2/R_o^2)>2T_o$. For a narrow sheet with $R_o=4R_i$ and $T_i=3T_o$, equation (15) gives $L=1.8057R_i$, in agreement with the finite elements to all digits shown, while the wide-sheet formula would give $1.5R_i$.

When $q$ reaches 1 the wrinkles reach the outer rim. Beyond that there is no equilibrium in this model. Integrating the force balance over the whole sheet gives

$$\int_{R_i}^{R_o}N_{\theta\theta}\,dr=R_oT_o-R_iT_i ,$$

and for $q>1$ the right side is negative, which would require hoop compression somewhere. A sheet that cannot supply it is drawn toward the centre until the changed radii of its two edges matter in the balance of forces, which the present small-displacement theory leaves out. The material itself need not be strained much in the process, since wrinkles take up the excess hoop length.

The other idealization is the absence of bending stiffness. A real film keeps a small hoop compression $c$ in its wrinkles, so that $N_{\theta\theta}=-c$ there. Take $c$ to be uniform. The force balance becomes $(rN_{rr})'=-c$, and integration from the hole gives

$$rN_{rr}=T_iR_i-c\,(r-R_i).$$

The argument at the edge is repeated with the new value. The material strain just inside is now $(-c-\nu N_{rr})/Y$, so the stored length there is $-(c+s)/Y$, which requires $s\le-c$. The flat region can bear a compression up to $c$, so $s\ge-c$. Hence $s=-c$. In the flat part of a wide sheet $T_o-C/L^2=-c$, so that $C/L^2=T_o+c$ and $N_{rr}(L)=2T_o+c$. Continuity of the radial force gives

$$L(2T_o+c)=T_iR_i-cL+cR_i .$$

Moving $cL$ to the left side yields

$$L=\frac{R_i(T_i+c)}{2(T_o+c)}. \tag{16}$$

Because $T_i>T_o$, the added $c$ matters more in the denominator, and the wrinkled zone shrinks. For the large value $c=0.2T_o$ with $T_i=3T_o$, equation (16) gives $1.3333R_i$, and the finite elements with this limit on compression give the same.

To estimate $c$, let the film have bending stiffness $B=Et^3/[12(1-\nu^2)]$, and let any deflection $\zeta$ be opposed by a restoring force $K\zeta$ per unit area. A wave $\zeta=f\cos(ky)$ along the hoop direction $y$ has the averaged bending energy $\tfrac14Bk^4f^2$ and the averaged foundation energy $\tfrac14Kf^2$ per unit area. It shortens the film by the fraction $\tfrac14k^2f^2$, so the compression does the work $\tfrac14ck^2f^2$. The wave can form when this work pays for the two energies:

$$c=Bk^2+\frac{K}{k^2}.$$

The smallest such $c$ follows from $2Bk-2K/k^3=0$, and it is

$$c=2\sqrt{BK},\qquad k=\Big(\frac KB\Big)^{1/4}. \tag{17}$$

Two effects contribute to $K$. The weight of displaced water gives $\rho g$, with $\rho$ the density of water and $g$ the acceleration of gravity. The radial tension resists because the wrinkles must rise and fall along the radius within the width $\ell=L-R_i$. For a profile $\sin[\pi(r-R_i)/\ell]$ under the tension $N$, the stretching energy $\tfrac12N(\partial\zeta/\partial r)^2$ averages to that of a foundation with $K=N(\pi/\ell)^2$. The estimate below uses $N=T_i$ and this half-wave, and it is good for an order of magnitude only. It leaves out a third cost: the water surface in the hole must follow the wavy rim, which takes the energy $\tfrac14T_ikf^2$ per unit length of rim. Compared with the tension energy $T_i\pi^2f^2/(8\ell)$ of the half-wave, this is larger by the factor $2k\ell/\pi^2$, so it favours shorter and shallower wrinkles near the hole.

The estimate also shows where the theory fails. Near the threshold $\ell=R_i(T_i-2T_o)/(2T_o)$ becomes small, and $c\simeq2\pi\sqrt{BT_i}/\ell$ grows. The compression that the flat sheet would have at the hole, $T_i-2T_o$, must be much larger than $c$ for the wrinkles to count as fully developed. This requires

$$(T_i-2T_o)^2\gg\frac{4\pi T_o\sqrt{BT_i}}{R_i}.$$

However thin the film, there is a narrow range of loads just above the threshold in which this does not hold.

For an example, take a polystyrene film with $t=50$ nm, $E=3.4$ GPa and $\nu=0.34$, a hole of radius $R_i=2$ mm and an outer radius $R_o=40$ mm. Clean water in the hole pulls with $T_i=72$ mN/m, and the water outside, covered with a strong surfactant that has not reached the hole, pulls with $T_o=24$ mN/m. The ratio is 3, above the threshold, and

$$L=\frac{2\ \text{mm}\times72}{2\times24}=3.00\ \text{mm}.$$

The wrinkles are 1 mm long. The flat sheet would have a hoop resultant of $48-72=-24$ mN/m at the hole and a sign change at $r_0=2.83$ mm. In the wrinkled sheet the radial resultant falls from 72 mN/m at the hole to $72\times2/3=48$ mN/m at the edge, which is $2T_o$. The stretching modulus is $Y=3.4\ \text{GPa}\times50\ \text{nm}=170$ N/m, so the radial strain at the hole is $0.072/170=4.2\times10^{-4}$. The stored fraction of hoop length there is $4.235\times10^{-4}\times\ln1.5=1.7\times10^{-4}$.

The neglected effects can now be sized. Finite width raises $L$ by 0.57 per cent, to 3.017 mm, and the finite elements give the same value. For bending, $B=4.0\times10^{-14}$ J. The tension contributes $0.072\times(\pi/10^{-3})^2=7.1\times10^5$ N/m³ to $K$, and the water $9.8\times10^3$ N/m³, little more than one per cent of that. Equation (17) gives $c=0.34$ mN/m, which is 1.4 per cent of $T_o$, and equation (16) then lowers $L$ by about 1 per cent. A uniform $c$ does not describe the end of the wrinkles. Beyond the edge the hoop resultant rises with slope $2T_o/L$, and balancing it against the radial tension $2T_o$ shows that $m$ wrinkles fade out over a width of order $Lm^{-2/3}$, about 0.1 mm for the $m$ estimated below. A discretized buckling problem on one eighth of the rim, with the same $B$ and $K$, also gives 0.34 mN/m; this tests equation (17) but not the estimate of $K$.

The same estimate gives $m=kR_i\simeq130$ wrinkles around the hole. This number and the amplitude that follows from it are orders of magnitude. The factor $2k\ell/\pi^2$ is about 13 here, so the water surface in the hole, which the estimate omits, is expected to raise the number of wrinkles and to lower their amplitude at the rim. A wave of amplitude $f$ with $m$ periods has the hoop slope amplitude $mf/R_i$ and stores the fraction $m^2f^2/(4R_i^2)$, so

$$f=\frac{2R_i\sqrt{\Delta(R_i)}}{m}\simeq0.4\ \mu\text{m}.$$

Along the radius the slope is of order $f/\ell=4\times10^{-4}$. The strain it adds, about $(f/\ell)^2/4$, is of order $10^{-4}$ of the radial strain. Close to $r=L$ equation (13) implies a steeper slope, which bending smooths in a real film. There $f$ varies as $\sqrt{L-r}$, so the added strain grows as $1/(L-r)$ and its integral only as a logarithm. For $m\simeq130$, even if the integral is carried to within a millionth of $\ell$ from the edge, it stays below about a thousandth of the radial stretch of the zone. This justifies the neglect of the slope in the derivation of $\Delta$.

The values used are rough but typical for glassy polystyrene and for clean water at room temperature. An outer tension of 24 mN/m is low and calls for a strong surfactant, such as a fluorinated one. The pull of a liquid surface equals its surface tension when that surface meets the film nearly flat, and the resultants here include the surface stresses on the two faces of the film. Strains are counted from the state in which these resultants vanish. The radial resultant at the hole divided by the thickness is $T_i/t=1.44$ MPa. The stress in the polymer itself differs from this by the share of the surface stresses, which for some tens of mN/m is of the order of 1 MPa. Either value is well below the rough strength of polystyrene, some tens of MPa. An assumption that is easily broken is that the two tensions are known and steady. With $T_i$ held fixed, an outer tension higher by 1 mN/m shortens $L$ by 4 per cent, more than the shifts given by equations (15) and (16), and comparable with the width over which the wrinkles fade out. Surfactant that reaches the hole, for instance through the water beneath the film, lowers $T_i$ and, by the wide-sheet formula, shortens $L$ in proportion. With $T_o$ held at 24 mN/m, that formula leaves no wrinkles once $T_i$ has fallen to 48 mN/m. A measured extent would therefore test the formula no better than the two surface tensions are known. The numerical output lists the values used here.

## Computed results

```
Wide sheet, R_o = 400 R_i (radii in units of R_i)
T_i/T_o 2.5: computed edge 1.2500, formula 1.2500, Lame hoop zero 1.2247
T_i/T_o 3.0: computed edge 1.5000, formula 1.5000, Lame hoop zero 1.4142
T_i/T_o 5.0: computed edge 2.5001, formula 2.5000, Lame hoop zero 2.0000
T_i/T_o 8.0: computed edge 4.0004, formula 4.0000, Lame hoop zero 2.6458
Narrow sheet R_o = 4 R_i, T_i/T_o = 3: computed 1.8057, finite-width formula 1.8057
Residual compression 0.2 T_o, T_i/T_o = 3: computed 1.3333, formula 1.3333
Example: floating polystyrene film
Inner radius R_i: 2 mm
Outer radius R_o: 40 mm
Inner tension T_i: 72 mN/m
Outer tension T_o: 24 mN/m
Young modulus E: 3.4 GPa
Poisson ratio: 0.34
Thickness t: 50 nm
Stretching modulus Y: 170 N/m
Bending stiffness B: 4.005e-14 J
Tension ratio T_i/T_o: 3
Wrinkle extent L, wide-sheet formula: 3.0000 mm
Width of wrinkled zone L - R_i: 1.0000 mm
L, finite-width formula: 3.0171 mm
L, finite elements: 3.0171 mm
Lame hoop resultant at hole: -24 mN/m
Lame hoop zero: 2.8284 mm
Radial resultant at L: 48 mN/m
Radial stress at hole T_i/t: 1.44 MPa
Radial strain at hole T_i/Y: 4.235e-04
Stored hoop length fraction at hole: 1.717e-04
Neglected effects
Finite width, change of L: +0.57 %
Foundation from water weight: 9.807e+03 N/m^3
Foundation from radial tension: 7.106e+05 N/m^3
Residual hoop compression c: 0.340 mN/m
c from buckling eigenproblem: 0.340 mN/m
c/T_o: 1.42 %
Residual compression, change of L: -0.93 %
Estimated number of wrinkles at hole: 130
Estimated wrinkle amplitude at hole: 0.40 um
Radial-slope strain over radial strain: 9.6e-05
T_o higher by 1 mN/m, change of L: -4.00 %
```
